# Why photoelastic and moving-boundary Brillouin couplings reinforce or cancel

**Question.** A suspended semiconductor slab guides light and also vibrates. The vibration acts on the light in two ways: strain changes the permittivity of the material, and the moving faces change how much space the material fills. Take two acoustic modes of the same symmetry, both pushing the two faces outward together. Why can the two effects add in one mode and nearly cancel in the other?

**Answer.** The two effects sample different parts of the motion. The boundary effect depends on the displacement of the faces. The photoelastic effect depends on the strain inside, weighted by the light intensity. Two modes with equal outward motion of the faces can have opposite strain where the light is strongest. Symmetry therefore does not settle the relative sign. It also takes the sign of the photoelastic constant and the degree of optical confinement.

### The slab and its two acoustic modes

The slab occupies $-d/2<x<d/2$, has refractive index $n$, and is surrounded by air. It is wide in $y$, and light travels along $z$. The crystal is cubic with $x$ along a cube axis. In forward scattering within one optical mode the acoustic wavevector along $z$ is very small, so I set it to zero. The stretching motion then has one displacement component, $u(x)$ along $x$, and one strain, $S_{xx}=u'$.

With density $\rho$ and elastic constant $c_{11}$, the motion obeys $\rho\ddot u=c_{11}u''$. Symmetric thickness change means that $u$ is odd in $x$, so $u\propto\sin Gx$. A free face carries no stress, hence $c_{11}u'(\pm d/2)=0$ and $\cos(Gd/2)=0$. This gives

$$G=\frac{m\pi}{d},\qquad m=1,3,5,\ldots,\qquad f_m=\frac{m}{2d}\sqrt{\frac{c_{11}}{\rho}} .$$

I compare $m=1$ and $m=3$, scaled to unit outward displacement of both faces:

$$u_m(x)=\frac{\sin(m\pi x/d)}{s_m},\qquad s_m=\sin\frac{m\pi}{2},\qquad s_1=1,\quad s_3=-1 .$$

Reversing the whole motion would reverse both optical contributions, so this choice does not affect their relative sign.

When the faces move outward, mode 1 is stretched throughout its interior. Mode 3 has $u_3'=-(3\pi/d)\cos(3\pi x/d)$: it is compressed for $|x|<d/6$ and stretched outside that region. Its total thickness still grows, but light gathered near the centre meets compression.

### How a change of permittivity shifts the light

Consider the fundamental TE mode, with electric field $E$ along $y$. At propagation constant $\beta$,

$$E''+\left(\frac{\varepsilon\omega^2}{c^2}-\beta^2\right)E=0 .$$

Here $\varepsilon$ is the relative permittivity. In atomic units $\hbar=1$, so $\omega$ is also the photon energy.

Let a tilde mark the deformed slab at the same $\beta$. Multiply the original equation by $\tilde E$ and the deformed one by $E$, subtract, and integrate over all $x$. The derivative terms form $(E\tilde E'-\tilde EE')'$. Their integral vanishes because a TE field and its slope are continuous and the guided field decays outside. What remains is

$$\int(\tilde\varepsilon\tilde\omega^2-\varepsilon\omega^2)E\tilde E\,dx=0 .$$

To first order, $\tilde E$ may be replaced by $E$, and the bracket becomes $\omega^2\delta\varepsilon+2\omega\varepsilon\,\delta\omega$. Therefore

$$\delta\omega=-\frac{\omega}{2N}\int\delta\varepsilon\,E^2dx,\qquad N=\int\varepsilon E^2dx .$$

More permittivity where there is light lowers the frequency. If the optical frequency is held fixed instead, the propagation constant changes by $-\delta\omega/v_g$, where $v_g$ is the group velocity. This factor is common to both contributions.

### The moving-boundary part

Inside the slab set $E=\cos kx$, and define the optical phase across the thickness as $\theta=kd$. The fundamental mode has $0<\theta<\pi$.

A unit outward displacement replaces air by core in a thin strip at each face, where $\delta\varepsilon=n^2-1$. The field is continuous there, so its face value can be used:

$$\int\delta\varepsilon E^2dx=2(n^2-1)\cos^2\frac{\theta}{2}=(n^2-1)(1+\cos\theta).$$

The frequency shift per unit face displacement is

$$g_{\rm MB}=-\frac{\omega}{2N}(n^2-1)(1+\cos\theta).$$

It is negative for both modes and has the same value in both, because their face displacements are the same.

### The photoelastic part

The photoelastic constant is defined through the inverse permittivity, $\delta(1/\varepsilon)_{yy}=p_{12}S_{xx}$. Since $\delta(1/\varepsilon)=-\delta\varepsilon/\varepsilon^2$ and $\varepsilon=n^2$,

$$\delta\varepsilon_{yy}=-n^4p_{12}u'.$$

For this strain the in-plane change is the same in every direction, so rotating the crystal about $x$ does not alter it. Inserting it in the frequency formula gives

$$g_{\rm PE}=\frac{\omega}{2N}n^4p_{12}F_m,\qquad F_m=\int_{-d/2}^{d/2}E^2u_m'dx .$$

With $E^2=(1+\cos2kx)/2$ and $u_m'=(G/s_m)\cos Gx$, the overlap has two pieces. The first is

$$\frac{G}{2s_m}\int_{-d/2}^{d/2}\cos Gx\,dx=\frac{G}{2s_m}\,\frac{2s_m}{G}=1 .$$

For the second, write the product of cosines as half the sum of cosines of $(G-2k)x$ and $(G+2k)x$. Because $\cos(Gd/2)=0$, both resulting sines equal $s_m\cos\theta$ at the upper face:

$$\int_{-d/2}^{d/2}\cos2kx\cos Gx\,dx
=s_m\cos\theta\left[\frac1{G-2k}+\frac1{G+2k}\right]
=\frac{2Gs_m\cos\theta}{G^2-4k^2}.$$

Multiplying by $G/(2s_m)$ and using $2k/G=2\theta/(m\pi)$,

$$F_m=1+\frac{\cos\theta}{1-(2\theta/m\pi)^2}.$$

For $m=1$ the value at $\theta=\pi/2$ is understood as the finite limit. The ratio of the two contributions is

$$R_m=\frac{g_{\rm PE}}{g_{\rm MB}}=P\,\frac{F_m(\theta)}{1+\cos\theta},\qquad P=-\frac{n^4p_{12}}{n^2-1}.$$

Positive $R_m$ means reinforcement, negative $R_m$ means opposition, and $R_m=-1$ means complete cancellation.

### Where the sign comes from

Integrating the overlap by parts separates the face motion from the interior motion. Since $(E^2)'=-k\sin2kx$,

$$F_m=\underbrace{1+\cos\theta}_{\text{faces}}+\underbrace{k\int_{-d/2}^{d/2}\sin(2kx)\,u_m(x)\,dx}_{\text{interior}} .$$

The first term is the same for both modes. The second weights the displacement by the rate at which the intensity falls away from the centre.

In mode 1, $u_1$ and $\sin2kx$ are both positive for $0<x<d/2$, and both change sign with $x$. The interior term is positive, so $F_1>0$ throughout the range of the fundamental mode.

In mode 3 the material at $0<x<d/3$ moves inward while the face moves outward. Subtracting $1+\cos\theta$ from the closed form of $F_3$ gives its interior term:

$$\cos\theta\;\frac{(2\theta/3\pi)^2}{1-(2\theta/3\pi)^2}.$$

The fraction is positive, so this term turns negative once $\theta>\pi/2$. The intensity falls most steeply at the faces for $\theta\le\pi/2$, and at $x=\pi d/(4\theta)$ beyond that. Stronger confinement thus shifts the weight from the outward-moving material near the faces toward the region that moves inward. The term is already negative before the steepest point itself enters that region, at $\theta=3\pi/4$. When the negative interior term outweighs the face term, $F_3$ changes sign.

This happens once. Put $a=4/(9\pi^2)$. The derivative of $F_3$ has the sign of

$$-\sin\theta\,(1-a\theta^2)+2a\theta\cos\theta .$$

For $\pi/2\le\theta<\pi$ the first term is negative and the second is not positive. For $0<\theta<\pi/2$, divide by $\cos\theta$: since $\tan\theta>\theta$, $1-a\theta^2>8/9$ and $2a\approx0.09$, the result is again negative. Thus $F_3$ falls steadily from $2$ at $\theta\to0$ to $1-9/5=-4/5$ at $\theta\to\pi$.

The two ends have a direct meaning. As $\theta\to0$ the intensity is uniform across the slab, and the light senses only the net change of thickness. Both modes then give $R_m\to P$. As $\theta\to\pi$ the field at the faces vanishes, and so does the boundary part relative to the photoelastic part. The ratio then grows without limit, with opposite signs for the two modes.

For $p_{12}<0$, $P$ is positive. Mode 1 reinforces at every confinement, while mode 3 changes from reinforcement to opposition. For $p_{12}>0$ each of these relative signs is reversed.

### Thickness, and the complete null

The thickness enters through $\theta$. Outside the slab the field decays at a rate $\gamma$, with $\gamma^2=\beta^2-\omega^2/c^2$, while inside $k^2=n^2\omega^2/c^2-\beta^2$. Continuity of field and slope requires $\gamma=k\tan(\theta/2)$. Adding the two squares gives $k^2/\cos^2(\theta/2)=(n^2-1)\omega^2/c^2$, or

$$\cos\frac{\theta}{2}=\frac{\theta}{V},\qquad V=\frac{\omega d}{c}\sqrt{n^2-1}.$$

Since $V=\theta/\cos(\theta/2)$ increases with $\theta$, a thicker slab has a larger $\theta$ at fixed wavelength and index.

The total coupling is proportional to $-(1+\cos\theta+PF_m)$. For mode 3 and $P>0$, the bracket is a sum of two decreasing functions. It starts at $2+2P$ and ends at $-0.8P$, so it has one zero. At the point where $F_3=0$ the boundary part is still present, and the complete null therefore lies at a larger thickness.

### From amplitudes to Brillouin strength

The contributions must be added before squaring. In atomic units the interaction energy per photon is $gu$, so each photon exerts a force $-g$ on the face coordinate. The resulting motion acts back on the light through another factor $g$. At fixed acoustic frequency, damping and modal mass, the Brillouin gain therefore scales as $g^2$. The interference factor

$$\eta=\frac{(g_{\rm PE}+g_{\rm MB})^2}{g_{\rm PE}^2+g_{\rm MB}^2}=1+\frac{2R_m}{1+R_m^2}$$

compares the true strength with the sum of the separate strengths. It runs from 0 at $R_m=-1$ to 2 at $R_m=1$. A dominant contribution leaves $\eta$ close to 1, whatever the relative sign.

### Numbers for an indium phosphide membrane

Take InP at a wavelength of 1550 nm with rough typical values $n=3.17$, $p_{12}=-0.13$, $c_{11}=101$ GPa and $\rho=4800$ kg/m³. The sound speed is 4587 m/s. For $d=650$ nm,

$$f_1=\frac{4587\ \text{m/s}}{2\times650\ \text{nm}}=3.53\ \text{GHz},\qquad f_3=3f_1=10.59\ \text{GHz}.$$

The optical solution has $V=7.926$, $\theta=2.500$ and $N=4056.5$ nm. With the optical frequency 193.41 THz, written in GHz, the common factor is

$$\frac{193410}{2\times4056.5}=23.84\ \text{GHz/nm}.$$

This uses ordinary frequency, so the couplings below are also ordinary frequency shifts. The index factors are $n^2-1=9.049$ and $n^4=100.98$, and the face term is $1+\cos\theta=0.1989$. Hence, for both modes,

$$g_{\rm MB}=-23.84\times9.049\times0.1989=-42.9\ \text{GHz/nm}.$$

The interior terms are $+1.3237$ for mode 1 and $-0.3137$ for mode 3. Adding the face term gives $F_1=1.5226$ and $F_3=-0.1148$. The photoelastic parts are

$$g_{\rm PE}^{(1)}=23.84\times100.98\times(-0.13)\times1.5226=-476.5\ \text{GHz/nm},$$

$$g_{\rm PE}^{(3)}=23.84\times100.98\times(-0.13)\times(-0.1148)=+35.9\ \text{GHz/nm}.$$

The totals are $-519$ GHz/nm ($-2.15$ meV/nm) for mode 1 and $-7.0$ GHz/nm ($-0.029$ meV/nm) for mode 3. For mode 3, $R_3=-0.837$ and $\eta=0.016$: about 98% of the summed separate strengths is lost to interference. Mode 1 reinforces, but its $\eta$ is only 1.18 because the boundary part is small beside the photoelastic part.

Changing the thickness at fixed wavelength shows the three regimes of mode 3:

| $d$ (nm) | PE (GHz/nm) | MB (GHz/nm) | Total (GHz/nm) | $\eta$ |
|---:|---:|---:|---:|---:|
| 300 | −287.1 | −232.7 | −519.7 | 1.98 |
| 650 | 35.9 | −42.9 | −7.0 | 0.016 |
| 900 | 69.8 | −19.2 | 50.6 | 0.49 |

The photoelastic part changes sign at about 547 nm, and the complete null is at about 668 nm. At 900 nm the parts still oppose each other, but the photoelastic one wins and the total is a blue shift for outward motion.

If $p_{12}$ were $+0.13$ with all else fixed, the totals at 650 nm would be $+434$ GHz/nm for mode 1 and $-79$ GHz/nm for mode 3. The mode that reinforced would now show opposition, and the other would reinforce.

These formulas were tested against a direct numerical solution of the wave equation in the deformed slab. Face displacements of $\pm0.1$ nm were used at 300 and 650 nm, for both modes and both signs of $p_{12}$. The photoelastic and total shifts agreed within $2\times10^{-4}$ of $|g_{\rm PE}|+|g_{\rm MB}|$.

### How far the numbers can be trusted

Near a null, small errors matter. Reducing $|p_{12}|$ by 20% moves the null to 694 nm, and raising it by 20% moves it to 650 nm. In the latter case the 650 nm total practically vanishes. The index matters less but is not negligible: changing $n$ by $\pm0.02$ moves the null by about $\mp6$ nm. With a constant known this roughly, the calculation establishes opposition of comparable parts at 650 nm, but not the sign of the small remainder.

At 650 nm the slab supports three TE modes, and the light must be kept in the fundamental one. A guide etched to a width of a few micrometres or less also departs from the wide-slab assumption. An elastic estimate with one lateral standing wave keeps the slab's optical profile and is evaluated on the centre line of the guide, per unit face displacement there. It leaves out the average over the width, which would multiply both contributions by a common factor. It changes the mode 3 total from $-7.0$ to $-7.3$ GHz/nm at a width of 10 µm and to $-9.3$ GHz/nm at 3 µm. The mode 1 total changes by less than 2% even at 3 µm. This estimate omits the optical effect of the side walls and does not make them stress-free. In a real etched guide the free side walls also excite short lateral waves, which can share mode 3 among neighbouring resonances. The estimate therefore only indicates the size of the width effect, and it should not be carried to submicrometre guides. A membrane bonded to a substrate does not have two free faces and needs different acoustic modes.

Rough estimates for some other neglected effects are:

- The axial acoustic wavevector times $d$ is $4.7\times10^{-4}$ for mode 3, which supports setting it to zero.
- Material dispersion, with a rough material group index of 3.3, multiplies both contributions by 0.96, because it enters through $N$.
- Thermal motion of mode 1 at 300 K, for a 10 µm by 100 µm area, is 2.3 fm. This is tiny beside the thickness, so the linear response is adequate for thermal motion.
- Two photons carry 1.60 eV, above the rough 1.34 eV gap. With a rough two-photon coefficient of 25 cm/GW, 100 mW spread evenly over a core 10 µm wide loses about 0.17 dB/cm; the peaked profile of a real mode makes the loss larger, about 0.3 dB/cm if the intensity also follows a $\cos^2$ shape across the width. The carriers created in this way are not included.

A design aiming to suppress mode 3 in such a membrane can use a thickness near the null, provided that the light is fundamental TE, both faces are free and the guide is wide. The thickness should be set from a measured $p_{12}$ at the working wavelength. The numerical output below gives the remaining intermediate values.

## Numbers as computed

```
InP, rough: n 3.17, p11 -0.15, p12 -0.13
rough c11, c12, c44: 101, 56, 46 GPa
rough density: 4800 kg/m^3
wavelength 1550 nm; optical freq 193.41 THz
main thickness 650 nm; sound speed 4587 m/s
V 7.926; TE modes guided 3
theta 2.4998 rad; norm N 4056.5 nm
surface part of overlap, both modes: 0.1989
m=1: acoustic frequency 3.529 GHz
m=1: interior part 1.3237, F 1.5226
m=3: acoustic frequency 10.586 GHz
m=3: interior part -0.3137, F -0.1148
d=300 nm: theta 1.9907 rad
  m=1: PE -953.20, MB -232.67, total -1185.87 GHz/nm
  m=1: PE/MB 4.097; interference factor 1.4607
  m=3: PE -287.06, MB -232.67, total -519.73 GHz/nm
  m=3: PE/MB 1.234; interference factor 1.9783
d=650 nm: theta 2.4998 rad
  m=1: PE -476.52, MB -42.92, total -519.44 GHz/nm
  m=1: PE/MB 11.103; interference factor 1.1787
  m=3: PE 35.92, MB -42.92, total -7.00 GHz/nm
  m=3: PE/MB -0.837; interference factor 0.0157
d=900 nm: theta 2.6532 rad
  m=1: PE -351.92, MB -19.20, total -371.12 GHz/nm
  m=1: PE/MB 18.325; interference factor 1.1088
  m=3: PE 69.83, MB -19.20, total 50.63 GHz/nm
  m=3: PE/MB -3.636; interference factor 0.4886
main m=1 total: -2.1482 meV/nm
p12 reversed, main m=1: PE 476.52, total 433.60 GHz/nm
main m=3 total: -0.0290 meV/nm
p12 reversed, main m=3: PE -35.92, total -78.83 GHz/nm
m=3 PE sign change: d 546.5 nm, theta 2.4036 rad
m=3 complete null: d 667.8 nm, theta 2.5139 rad
null if |p12| is 20% smaller / larger: 694.0 / 649.6 nm
width 10 um, m=1: 3.524 GHz, PE -477.22, total -520.13 GHz/nm
width 10 um, m=3: 10.595 GHz, PE 35.67, total -7.25 GHz/nm
width 3 um, m=1: 3.479 GHz, PE -485.34, total -528.26 GHz/nm
width 3 um, m=3: 10.678 GHz, PE 33.58, total -9.33 GHz/nm
optical mode group index, no material dispersion: 3.260
m=3 axial acoustic wavevector times d: 4.70e-04
dispersion factor (rough material group index 3.3): 0.9607
m=1 thermal rms, 300 K, 10 x 100 um: 2.32 fm
photon 0.7999 eV; two photons 1.5998 eV; rough gap 1.34 eV
two-photon loss at 100 mW, 10 um width, rough 25 cm/GW: 0.167 dB/cm
```
